# Current Response of the Uniform Electron Gas and Landau Diamagnetism: a program that tests the result

```python
"""
Current-current response of the uniform gas of independent electrons.

Result under test (hbar = m = e = 1, H = sum (p + a)^2/2, a = A/c):
  chi_ab = n delta_ab + paramagnetic bubble
         = chi_L qhat_a qhat_b + chi_T (delta_ab - qhat_a qhat_b),
  chi_L = w^2 chi_nn / q^2, hence chi_L(q, 0) = 0,
  chi_T(q -> 0, w = 0) = kF q^2/(12 pi^2),
  Landau susceptibility (Gaussian) = -kF/(12 pi^2 c^2).
Symbols: n density, kF Fermi wave vector, q wave vector, w frequency,
mu chemical potential, T temperature (energy units), a field amplitude,
b = B/c magnetic field, equal to the cyclotron frequency.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

PI = np.pi


def density(kF):
    return kF**3 / (3 * PI**2)


def log_ratio(nu):
    return np.log((nu + 1) / (nu - 1))


def chi_density(q, w, kF):
    """Closed form of the density response, w in the upper half plane."""
    def part(nu):
        return (1 - nu**2) * log_ratio(nu) + 2 * nu
    lower = w / (q * kF) - q / (2 * kF)
    upper = w / (q * kF) + q / (2 * kF)
    return kF**2 / (4 * PI**2 * q) * (part(lower) - part(upper))


def chi_longitudinal(q, w, kF):
    return w**2 * chi_density(q, w, kF) / q**2


def chi_transverse(q, w, kF):
    """Closed form of the full transverse response."""
    def part(nu):
        return ((1 - nu**2)**2 * log_ratio(nu)
                + 10 * nu / 3 - 2 * nu**3)
    lower = w / (q * kF) - q / (2 * kF)
    upper = w / (q * kF) + q / (2 * kF)
    bubble = kF**4 / (16 * PI**2 * q) * (part(lower) - part(upper))
    return density(kF) + bubble


def chi_transverse_static(q, kF):
    z = q / (2 * kF)
    logarithm = np.log(abs((1 + z) / (1 - z)))
    return density(kF) * (3 / 8 + 3 * z**2 / 8
                          - 3 * (1 - z**2)**2 * logarithm / (16 * z))


def absorption(q, w, kF, power):
    """Difference of (1 - nu^2)^power, each cut off at |nu| = 1."""
    lower = w / (q * kF) - q / (2 * kF)
    upper = w / (q * kF) + q / (2 * kF)
    return (max(0.0, 1 - lower**2)**power
            - max(0.0, 1 - upper**2)**power)


def im_chi_longitudinal(q, w, kF):
    return -w**2 / q**2 * kF**2 / (4 * PI * q) * absorption(q, w, kF, 1)


def im_chi_transverse(q, w, kF):
    return -kF**4 / (16 * PI * q) * absorption(q, w, kF, 2)


def bubble_from_definition(q_vec, w, kF, size=44):
    """4x4 response of (density, paramagnetic current) by quadrature."""
    x, wx = np.polynomial.legendre.leggauss(size)
    radius, w_radius = kF * (x + 1) / 2, kF * wx / 2
    phi = 2 * PI * np.arange(size) / size
    r, c, f = np.meshgrid(radius, x, phi, indexing="ij")
    s = np.sqrt(1 - c**2)
    points = np.stack([r * s * np.cos(f), r * s * np.sin(f), r * c],
                      axis=-1).reshape(-1, 3)
    weight = (w_radius[:, None, None] * wx[None, :, None]
              * r**2 * 2 * PI / size).ravel() / (4 * PI**3)
    total = np.zeros((4, 4), complex)
    # occupied k contributes with +, occupied k+q with -
    for sign, k in ((1, points), (-1, points - q_vec)):
        e_k = np.sum(k**2, axis=1) / 2
        e_kq = np.sum((k + q_vec)**2, axis=1) / 2
        vertex = np.column_stack([np.ones(len(k)), k + q_vec / 2])
        factor = sign * weight / (w + e_k - e_kq)
        total += vertex.T @ (factor[:, None] * vertex)
    return total


def thermal_average(function, mu, T):
    """Average over Fermi energies with weight -df/de."""
    def integrand(e):
        return function(np.sqrt(2 * e)) / (
            4 * T * np.cosh((e - mu) / (2 * T))**2)
    edges = [1e-6, mu - 5 * T, mu, mu + 5 * T, mu + 40 * T]
    return sum(quad(integrand, lo, hi, epsabs=1e-13, epsrel=1e-10,
                    limit=200)[0] for lo, hi in zip(edges, edges[1:]))


def grand_potential_in_wave(a, q, mu, T, longitudinal):
    """Grand potential per volume, vector potential a cos(q z)."""
    step = 0.05
    k_side = step * np.arange(-48, 49)
    k_z = step * np.arange(int(round(q / step))) - q / 2
    p = k_z[:, None] + q * np.arange(-5, 6)
    size = p.shape[1]
    H = np.zeros((len(k_side), len(k_z), size, size))
    i = np.arange(size)
    H[:, :, i, i] = (p**2 / 2 + a**2 / 4)[None]
    if longitudinal:
        hop = (a / 4 * (p[:, 1:] + p[:, :-1]))[None]
    else:
        hop = (a / 2 * k_side)[:, None, None]
    H[:, :, i[1:], i[:-1]] = hop
    H[:, :, i[:-1], i[1:]] = hop
    H[:, :, i[2:], i[:-2]] = a**2 / 8
    H[:, :, i[:-2], i[2:]] = a**2 / 8
    energy = np.linalg.eigvalsh(H) + (k_side**2 / 2)[:, None, None]
    total = 0.0
    for k_y in k_side:
        total += np.logaddexp(0, (mu - energy - k_y**2 / 2) / T).sum()
    return -2 * T * total * step**3 / (2 * PI)**3


def grand_potential_landau_levels(b, mu, T):
    """Grand potential per volume; b = 0 gives the field-free gas."""
    k_max = np.sqrt(2 * (mu + 45 * T))
    k = np.linspace(-k_max, k_max, 4001)
    dk = k[1] - k[0]
    if b == 0:
        logs = np.logaddexp(0, (mu - k**2 / 2) / T)
        return -T / (2 * PI**2) * np.sum(k**2 * logs) * dk
    levels = b * (np.arange(int((mu + 45 * T) / b) + 1) + 0.5)
    logs = np.logaddexp(0, (mu - levels[:, None] - k**2 / 2) / T)
    return -2 * T * b / (2 * PI)**2 * logs.sum() * dk


# ---------- model gas of the worked example ----------
r_s = 4.0
n = 3 / (4 * PI * r_s**3)
kF = (3 * PI**2 * n)**(1 / 3)
mu_F = kF**2 / 2

# ---------- tensor from its definition, oblique q, complex w ----------
q_hat = np.array([2.0, -1.0, 2.0]) / 3
q_test = 0.8 * kF
w_test = (0.6 + 0.4j) * kF**2
raw = bubble_from_definition(q_test * q_hat, w_test, kF)
tensor = n * np.eye(3) + raw[1:, 1:]
along = np.outer(q_hat, q_hat)
split = (chi_longitudinal(q_test, w_test, kF) * along
         + chi_transverse(q_test, w_test, kF) * (np.eye(3) - along))
tensor_error = np.max(abs(tensor - split)) / n
assert tensor_error < 1e-8
assert abs(raw[0, 0] / chi_density(q_test, w_test, kF) - 1) < 1e-8
ward_error = abs(q_hat @ tensor @ q_hat
                 - w_test**2 * raw[0, 0] / q_test**2) / n
assert ward_error < 1e-8

# ---------- static fields by diagonalization (kF = 1 units) ----------
mu_d, T_d, q_d, a_d = 0.5, 0.05, 1.0, 5e-4
omega_free = grand_potential_in_wave(0.0, q_d, mu_d, T_d, False)
omega_T = grand_potential_in_wave(a_d, q_d, mu_d, T_d, False)
omega_L = grand_potential_in_wave(a_d, q_d, mu_d, T_d, True)
diag_T = 4 * (omega_T - omega_free) / a_d**2
diag_L = 4 * (omega_L - omega_free) / a_d**2
formula_T = thermal_average(
    lambda k: chi_transverse_static(q_d, k), mu_d, T_d)
n_d = thermal_average(density, mu_d, T_d)
assert abs(diag_T / formula_T - 1) < 5e-4   # quartic terms in a remain
assert abs(diag_L) / n_d < 1e-5             # rounding divided by a^2

# ---------- Landau coefficient from Landau levels ----------
T_l = 0.05 * mu_F
b_l = 0.5 * T_l
shift = (grand_potential_landau_levels(b_l, mu_F, T_l)
         - grand_potential_landau_levels(0, mu_F, T_l))
level_coefficient = 2 * shift / b_l**2
warm_coefficient = thermal_average(
    lambda k: k / (12 * PI**2), mu_F, T_l)
landau_coefficient = kF / (12 * PI**2)
assert abs(level_coefficient / warm_coefficient - 1) < 1e-4
assert abs(level_coefficient / landau_coefficient - 1) < 3e-3

# ---------- small-q series of the static transverse response ----------
z = sp.symbols("z", positive=True)
ratio = (sp.Rational(3, 8) + 3 * z**2 / 8 - 3 * (1 - z**2)**2
         * (sp.log(1 + z) - sp.log(1 - z)) / (16 * z))
series = sp.series(ratio, z, 0, 6).removeO()
assert sp.expand(series - (z**2 - z**4 / 5)) == 0

# ---------- spectra and spectral weights ----------
q = 0.5 * kF
w = 0.3 * q * kF
w_plus = w + 1e-12j
value_nn = chi_density(q, w_plus, kF)
value_L = chi_longitudinal(q, w_plus, kF)
value_T = chi_transverse(q, w_plus, kF)
assert abs(value_L.imag - im_chi_longitudinal(q, w, kF)) < 1e-8 * n
assert abs(value_T.imag - im_chi_transverse(q, w, kF)) < 1e-8 * n


def spectral_weight(im_chi):
    kink, top = q * kF - q**2 / 2, q * kF + q**2 / 2
    parts = [quad(lambda x: im_chi(q, x, kF) / x, lo, hi)[0]
             for lo, hi in ((0, kink), (kink, top))]
    return 2 / PI * sum(parts)


weight_L = spectral_weight(im_chi_longitudinal)
weight_T = spectral_weight(im_chi_transverse)
static_T = chi_transverse_static(q, kF)
assert abs(weight_L / n + 1) < 1e-7
assert abs((weight_T + n - static_T) / n) < 1e-7
assert abs(chi_transverse(q, 1e-12j, kF) - static_T) < 1e-8 * n

# ---------- q -> 0 at fixed frequency ----------
q_small, w_high = 0.05 * kF, kF**2 + 1e-14j
x_small = (q_small * kF / w_high.real)**2
excess_L = (chi_longitudinal(q_small, w_high, kF).real / n - 1) / x_small
excess_T = (chi_transverse(q_small, w_high, kF).real / n - 1) / x_small
assert abs(excess_L / (3 / 5) - 1) < 0.01   # next order in q^2 remains
assert abs(excess_T / (1 / 5) - 1) < 0.01

# ---------- susceptibilities ----------
bohr = const.physical_constants["atomic unit of length"][0]
hartree = const.physical_constants["Hartree energy"][0]
mu_B = const.physical_constants["Bohr magneton"][0]
landau_gauss = -const.alpha**2 * landau_coefficient
landau_SI = (-const.mu_0 * const.e**2 * (kF / bohr)
             / (12 * PI**2 * const.m_e))
assert abs(landau_SI / (4 * PI * landau_gauss) - 1) < 1e-6
d_mu = 1e-4 * mu_F
states = (density(np.sqrt(2 * (mu_F + d_mu)))
          - density(np.sqrt(2 * (mu_F - d_mu)))) / (2 * d_mu)
pauli_SI = const.mu_0 * mu_B**2 * states / (hartree * bohr**3)
assert abs(landau_SI / pauli_SI + 1 / 3) < 1e-6


def show(label, value, unit=""):
    if isinstance(value, complex):
        text = f"{value.real:.6e} {value.imag:+.6e} i"
    else:
        text = f"{value:.6g}"
    print(f"{label} = {text} {unit}".rstrip())


print("Model gas (atomic units)")
show("r_s", r_s, "bohr")
show("n", n, "bohr^-3")
show("k_F", kF, "bohr^-1")
show("Fermi energy", mu_F, "hartree")
print("Response at one q and w (chi_L, chi_T in a.u. of n/m)")
show("q", q, "bohr^-1")
show("w", w, "hartree")
show("nu_minus", w / (q * kF) - q / (2 * kF))
show("nu_plus", w / (q * kF) + q / (2 * kF))
show("chi_nn", complex(value_nn), "hartree^-1 bohr^-3")
show("chi_L", complex(value_L), "a.u.")
show("chi_T", complex(value_T), "a.u.")
show("chi_L/n", complex(value_L / n))
show("chi_T/n", complex(value_T / n))
print("Spectral weights at the same q")
show("longitudinal weight / n", weight_L / n)
show("transverse weight / n", weight_T / n)
show("static chi_T / n", static_T / n)
print("Static transverse response; R = chi_T/(k_F q^2/12 pi^2)")
for multiple in (0.1, 0.5, 1.0, 3.0):
    q_row = multiple * kF
    chi_row = chi_transverse_static(q_row, kF)
    print(f"q/k_F = {multiple:.1f}: chi_T/n = {chi_row / n:.6f}, "
          f"R = {chi_row / (landau_coefficient * q_row**2):.6f}")
print("Fixed w = k_F^2, q = 0.05 k_F: (chi/n-1)/(q k_F/w)^2")
show("longitudinal", excess_L)
show("transverse", excess_T)
print("Tensor by quadrature, q = 0.8 k_F, w = (0.6+0.4i) k_F^2")
show("largest deviation from L/T form / n", tensor_error)
show("deviation from w^2 chi_nn/q^2, over n", ward_error)
print("Diagonalization, k_F = 1, q = 1, T = 0.05 hartree")
show("chi_T from energy", diag_T, "a.u.")
show("chi_T from formula", formula_T, "a.u.")
show("chi_L from energy / n", diag_L / n_d)
print("Landau levels, mu held at E_F of r_s = 4, T = 0.05 E_F, b = T/2")
show("coefficient from levels", level_coefficient, "a.u.")
show("thermal average of formula", warm_coefficient, "a.u.")
show("k_F/(12 pi^2) at T = 0", landau_coefficient, "a.u.")
print("Susceptibilities (dimensionless)")
show("Landau, Gaussian", landau_gauss)
show("Landau, SI", landau_SI)
show("Pauli, SI", pauli_SI)
show("Landau/Pauli", landau_SI / pauli_SI)
print("every check passed")
```

Printed output:

```
Model gas (atomic units)
r_s = 4 bohr
n = 0.00373019 bohr^-3
k_F = 0.47979 bohr^-1
Fermi energy = 0.115099 hartree
Response at one q and w (chi_L, chi_T in a.u. of n/m)
q = 0.239895 bohr^-1
w = 0.0345297 hartree
nu_minus = 0.05
nu_plus = 0.55
chi_nn = -4.284757e-02 -2.290826e-02 i hartree^-1 bohr^-3
chi_L = -8.877085e-04 -4.746094e-04 i a.u.
chi_T = 1.161570e-03 -2.234619e-03 i a.u.
chi_L/n = -2.379792e-01 -1.272345e-01 i
chi_T/n = 3.113966e-01 -5.990624e-01 i
Spectral weights at the same q
longitudinal weight / n = -1
transverse weight / n = -0.938288
static chi_T / n = 0.0617116
Static transverse response; R = chi_T/(k_F q^2/12 pi^2)
q/k_F = 0.1: chi_T/n = 0.002499, R = 0.999500
q/k_F = 0.5: chi_T/n = 0.061712, R = 0.987386
q/k_F = 1.0: chi_T/n = 0.237011, R = 0.948046
q/k_F = 3.0: chi_T/n = 0.904407, R = 0.401959
Fixed w = k_F^2, q = 0.05 k_F: (chi/n-1)/(q k_F/w)^2
longitudinal = 0.601702
transverse = 0.200215
Tensor by quadrature, q = 0.8 k_F, w = (0.6+0.4i) k_F^2
largest deviation from L/T form / n = 2.72411e-15
deviation from w^2 chi_nn/q^2, over n = 9.37336e-16
Diagonalization, k_F = 1, q = 1, T = 0.05 hartree
chi_T from energy = 0.00796067 a.u.
chi_T from formula = 0.00796067 a.u.
chi_L from energy / n = 3.24679e-09
Landau levels, mu held at E_F of r_s = 4, T = 0.05 E_F, b = T/2
coefficient from levels = 0.00404688 a.u.
thermal average of formula = 0.00404686 a.u.
k_F/(12 pi^2) at T = 0 = 0.00405107 a.u.
Susceptibilities (dimensionless)
Landau, Gaussian = -2.15725e-07
Landau, SI = -2.71088e-06
Pauli, SI = 8.13264e-06
Landau/Pauli = -0.333333
every check passed
```
